# Why silicon regrows faster on (100) than on (111): verification in Python

```python
"""Why a diamond-lattice crystal regrows faster on (100) than on (111).

Result under test: the smallest added cluster in which every atom has at
least two bonds holds n = 1, 2, 3 atoms on (100), (110), (111). A given
cluster forms at rate n*k*eps**(n-1), and for small eps the growth speeds
scale as eps**0, eps**0.5, eps**1, the last up to a logarithmic factor.
k   : filling rate of an empty site that has at least one bond
eps : k divided by the leaving rate of an atom held by one bond
a   : cubic lattice constant; simulated speeds are in units of a*k
Atoms with two or more bonds never leave in this model.
"""
import itertools
import math
import random
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge

# In-plane lattice vectors, out-of-plane vector, normal; unit a/4.
FACES = {
    "100": ((2, 2, 0), (2, -2, 0), (0, 2, 2), (0, 0, 1)),
    "110": ((2, -2, 0), (0, 0, 4), (2, 0, 2), (1, 1, 0)),
    "111": ((2, -2, 0), (0, 2, -2), (2, 2, 0), (1, 1, 1)),
}
BOND_VECTORS = ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1))
DEPTH = 5  # cells of crystal below the starting surface


def lattice(face, size, rows):
    """Neighbour lists, starting occupation, height of one cell (in a)."""
    p1, p2, q, normal = FACES[face]
    inverse = np.linalg.inv(np.array([p1, p2, q], float).T)
    shifts = [np.rint(inverse @ (np.array(d) - 1)).astype(int).tolist()
              for d in BOND_VECTORS]
    total = rows + DEPTH
    neighbours = [[] for _ in range(2 * size * size * total)]
    full = [False] * len(neighbours)
    rise = int(np.dot(q, normal))

    def index(i, j, m, kind):
        return 2 * ((m * size + j % size) * size + i % size) + kind

    for m, j, i in itertools.product(range(total), range(size), range(size)):
        first = index(i, j, m, 0)
        height = (m - DEPTH + 1) * rise
        full[first] = height <= 0
        full[first + 1] = height + sum(normal) <= 0
        for di, dj, dm in shifts:
            if 0 <= m + dm < total:
                second = index(i + di, j + dj, m + dm, 1)
                neighbours[first].append(second)
                neighbours[second].append(first)
    return neighbours, full, rise / math.sqrt(np.dot(normal, normal)) / 4


def bond_count(site, neighbours, full, added=()):
    return sum(full[t] or t in added for t in neighbours[site])


def smallest_clusters(neighbours, full):
    """Exhaustive search for the smallest clusters with all atoms secured."""
    layer = {frozenset([s]) for s in range(len(full))
             if not full[s] and bond_count(s, neighbours, full) > 0}
    for number in range(1, 5):
        good = [c for c in layer
                if all(bond_count(s, neighbours, full, c) >= 2 for s in c)]
        if good:
            return number, good
        layer = {c | {t} for c in layer for s in c for t in neighbours[s]
                 if not full[t] and t not in c}
    raise RuntimeError("no secured cluster found")


def fill_by_singles(neighbours, full):
    """Add single atoms with two or more bonds until none is left."""
    while True:
        new = [s for s in range(len(full))
               if not full[s] and bond_count(s, neighbours, full) >= 2]
        if not new:
            return
        for s in new:
            full[s] = True


def crystal_atoms_in_ring(cluster, neighbours, full):
    """Crystal atoms on the shortest path that closes a ring."""
    ends = sorted({t for s in cluster for t in neighbours[s] if full[t]})
    assert len(ends) == 2
    reached, front, atoms = {ends[0]}, {ends[0]}, 1
    while ends[1] not in reached:
        front = {t for s in front for t in neighbours[s]
                 if full[t] and t not in reached}
        assert front
        reached |= front
        atoms += 1
    return atoms


def mean_formation_time(cluster, neighbours, full, eps):
    """Exact mean time (unit 1/k) to complete one given cluster."""
    sites = sorted(cluster)
    states = [frozenset(c) for n in range(len(sites))
              for c in itertools.combinations(sites, n)]
    number = {state: i for i, state in enumerate(states)}
    matrix = np.zeros((len(states), len(states)))
    for state, row in number.items():
        for s in sites:
            bonds = bond_count(s, neighbours, full, state)
            if s in state:
                rate, target = (1 / eps if bonds == 1 else 0.0), state - {s}
            else:
                rate, target = (1.0 if bonds >= 1 else 0.0), state | {s}
            matrix[row, row] += rate
            if target in number:
                matrix[row, number[target]] -= rate
    return np.linalg.solve(matrix, np.ones(len(states)))[0]


def growth_speed(face, size, rows, eps, seed):
    """Kinetic Monte Carlo speed in a*k, first cell height discarded."""
    neighbours, full, cell_height = lattice(face, size, rows + 12)
    bonds = [bond_count(s, neighbours, full) + (4 if full[s] else 0)
             for s in range(len(full))]  # the starting crystal is permanent
    place = [0] * len(full)
    can_fill, can_leave = [], []

    def put(group, s):
        place[s] = len(group)
        group.append(s)

    def drop(group, s):
        last = group.pop()
        if last != s:
            group[place[s]] = last
            place[last] = place[s]

    for s in range(len(full)):
        if not full[s] and bonds[s] > 0:
            put(can_fill, s)
    uniform = random.Random(seed).random
    cell_atoms = 2 * size * size
    atoms, time, start = 0, 0.0, None
    while atoms < rows * cell_atoms:
        fill_rate = len(can_fill)
        total_rate = fill_rate + len(can_leave) / eps
        time += 1 / total_rate
        if uniform() * total_rate < fill_rate:
            s = can_fill[int(uniform() * fill_rate)]
            drop(can_fill, s)
            full[s] = True
            atoms += 1
            if bonds[s] == 1:
                put(can_leave, s)
            for t in neighbours[s]:
                old = bonds[t]
                bonds[t] = old + 1
                if full[t]:
                    if old == 1:
                        drop(can_leave, t)
                elif old == 0:
                    put(can_fill, t)
            if start is None and atoms >= cell_atoms:
                start = time
        else:
            s = can_leave[int(uniform() * len(can_leave))]
            drop(can_leave, s)
            full[s] = False
            atoms -= 1
            put(can_fill, s)
            for t in neighbours[s]:
                new = bonds[t] - 1
                bonds[t] = new
                if full[t]:
                    if new == 1:
                        put(can_leave, t)
                elif new == 0:
                    drop(can_fill, t)
    return (rows - 1) * cell_height / (time - start)


# Bond counting, ring closure and formation rate on an explicit lattice.
SIZE = 8
expected = {"100": (2, 1), "110": (1, 2), "111": (1, 3)}
eps_test = 1e-4
print("Bonds, clusters and rings")
for face in FACES:
    neighbours, full, _ = lattice(face, SIZE, 5)
    open_bonds = {bond_count(s, neighbours, full) for s in range(len(full))
                  if not full[s]} - {0}
    n, clusters = smallest_clusters(neighbours, full)
    assert open_bonds == {expected[face][0]} and n == expected[face][1]
    ring_part = {crystal_atoms_in_ring(c, neighbours, full) for c in clusters}
    assert ring_part == {6 - n}
    per_cell = len(clusters) / SIZE**2
    formation = mean_formation_time(clusters[0], neighbours, full, eps_test)
    product = formation * n * eps_test**(n - 1)
    assert abs(product - 1) < 20 * eps_test
    print(f"({face}) bonds for isolated atom: {min(open_bonds)}; "
          f"smallest cluster: {n} atoms")
    print(f"   crystal atoms in ring: {min(ring_part)}; "
          f"clusters per surface cell: {per_cell:.0f}")
    print(f"   exact time x rate formula (eps={eps_test:g}): {product:.5f}")

    # How far does the smallest cluster spread by single atoms?
    before = sum(full)
    for s in clusters[0]:
        full[s] = True
    fill_by_singles(neighbours, full)
    spread = sum(full) - before
    if face == "100":
        assert all(full)
        print("   single atoms fill the whole test slab:", all(full))
    elif face == "110":
        assert spread == 2 * SIZE
        print(f"   pair spreads to {spread} atoms = one chain of the test cell")
    else:
        edge_n, edge_clusters = smallest_clusters(neighbours, full)
        for s in edge_clusters[0]:
            full[s] = True
        fill_by_singles(neighbours, full)
        second_spread = sum(full) - before
        assert (spread, edge_n, second_spread) == (4, 2, 9)
        print(f"   three atoms spread to {spread} and stop; next needs "
              f"{edge_n}, then stops at {second_spread}")

# Bridging site of a twinned nucleus: neighbours among the atop atoms.
axis = np.ones(3)
atop = np.ones(3)
regular_bond = np.array([-1.0, 1.0, 1.0])
twin_bond = 2 * (regular_bond @ axis) / 3 * axis - regular_bond
plane = [atop + i * np.array([2, -2, 0]) + j * np.array([0, 2, -2])
         for i in range(-3, 4) for j in range(-3, 4)]
contacts = [sum(abs(np.linalg.norm(atop + bond - r) - math.sqrt(3)) < 1e-9
                for r in plane) for bond in (regular_bond, twin_bond)]
assert contacts[0] == contacts[1] == 3
print(f"(111) bridging site, bonds to atop atoms: regular {contacts[0]}, "
      f"twin {contacts[1]}")

# Growth speeds from the kinetic rules alone.
EPS_HIGH, EPS_LOW = 0.016, 0.004
run_shape = {"100": (18, 12), "110": (18, 8), "111": (24, 6)}
speed, scatter, exponent = {}, {}, {}
print("Simulated speeds (unit a*k), mean of two short runs")
for face, (size, rows) in run_shape.items():
    for eps in (EPS_HIGH, EPS_LOW):
        runs = [growth_speed(face, size, rows, eps, seed) for seed in (1, 2)]
        speed[face, eps] = sum(runs) / 2
        scatter[face, eps] = abs(runs[0] - runs[1]) / 2
    exponent[face] = (math.log(speed[face, EPS_HIGH] / speed[face, EPS_LOW])
                      / math.log(EPS_HIGH / EPS_LOW))
    print(f"({face}) eps={EPS_HIGH}: {speed[face, EPS_HIGH]:.4f}; "
          f"eps={EPS_LOW}: {speed[face, EPS_LOW]:.4f} "
          f"(half-difference {scatter[face, EPS_LOW]:.4f})")
    print(f"   exponent of eps between the two: {exponent[face]:.2f}")
ratio = speed["100", EPS_LOW] / speed["111", EPS_LOW]
ratio_110 = speed["100", EPS_LOW] / speed["110", EPS_LOW]

# Control: one-bond atoms never leave, so the second bond is not needed.
control = (growth_speed("100", 18, 12, math.inf, 3)
           / growth_speed("111", 24, 6, math.inf, 3))
print(f"Speed ratio (100)/(111) at eps={EPS_LOW}: {ratio:.2f}")
print(f"Speed ratio (100)/(110) at eps={EPS_LOW}: {ratio_110:.2f}")
print(f"Control ratio (100)/(111), one bond enough: {control:.2f}")

# Bands allow for run-to-run noise and for corrections at finite eps.
assert abs(exponent["100"]) < 0.1
assert abs(exponent["110"] - 0.5) < 0.2
assert abs(exponent["111"] - 1.0) < 0.35
assert ratio > 2 and 0.5 < control < 2 and ratio > 1.5 * control

# Worked example: amorphous Ge layer, rough typical inputs.
temperature, thickness, a_nm = 620.0, 100.0, 0.566
v100, barrier, gain = 0.1, 2.1, 0.1
kT = k_boltzmann * temperature / charge
site_rate = v100 / (speed["100", EPS_LOW] * a_nm)
v110, v111 = v100 / ratio_110, v100 / ratio
print("Ge example (rough inputs, short-run speeds, no reverse steps)")
print(f"temperature {temperature:.0f} K; kT {kT:.4f} eV; a {a_nm} nm")
print(f"layer {thickness:.0f} nm; (100) speed {v100} nm/s; "
      f"activation energy {barrier} eV")
print(f"site rate k: {site_rate:.2f} per s")
print(f"speeds: (110) {v110:.4f} nm/s; (111) {v111:.4f} nm/s")
print(f"regrowth times: (100) {thickness / v100:.0f} s; "
      f"(110) {thickness / v110:.0f} s; (111) {thickness / v111:.0f} s")

# Size of effects left out of the model.
reverse = math.exp(-gain / kT)
hotter = math.exp(barrier / kT * (1 - temperature / (temperature + 10)))
bilayer = a_nm / math.sqrt(3)
row_width = a_nm * math.sqrt(6) / 4
step_distance = bilayer / math.tan(math.radians(1))
step_share = (site_rate * row_width / step_distance) / (v111 / bilayer)
extra_energy = kT * math.log(1 / EPS_LOW)
eps_hot = EPS_LOW ** (temperature / (temperature + 100))
twin_share = contacts[1] / sum(contacts)
print("Neglected effects")
print(f"reverse/forward rate for {gain} eV gain per atom: {reverse:.3f}")
print(f"twin share of (111) nuclei if equally likely: {twin_share:.2f}")
print(f"1 degree miscut: bilayer {bilayer:.3f} nm, "
      f"step distance {step_distance:.1f} nm")
print(f"   loose upper bound on layers from steps, at one row per 1/k, relative to "
      f"model (111) rate: {step_share:.2f}")
print(f"speed factor for a 10 K higher temperature: {hotter:.2f}")
print(f"if eps is a Boltzmann factor: energy {extra_energy:.3f} eV")
print(f"   eps would be {eps_hot:.4f} at {temperature + 100:.0f} K, "
      f"a factor {eps_hot / EPS_LOW:.2f} higher")
print("all good")
```

Output:

```
Bonds, clusters and rings
(100) bonds for isolated atom: 2; smallest cluster: 1 atoms
   crystal atoms in ring: 5; clusters per surface cell: 1
   exact time x rate formula (eps=0.0001): 1.00000
   single atoms fill the whole test slab: True
(110) bonds for isolated atom: 1; smallest cluster: 2 atoms
   crystal atoms in ring: 4; clusters per surface cell: 2
   exact time x rate formula (eps=0.0001): 1.00030
   pair spreads to 16 atoms = one chain of the test cell
(111) bonds for isolated atom: 1; smallest cluster: 3 atoms
   crystal atoms in ring: 3; clusters per surface cell: 3
   exact time x rate formula (eps=0.0001): 1.00028
   three atoms spread to 4 and stop; next needs 2, then stops at 9
(111) bridging site, bonds to atop atoms: regular 3, twin 3
Simulated speeds (unit a*k), mean of two short runs
(100) eps=0.016: 0.1258; eps=0.004: 0.1233 (half-difference 0.0006)
   exponent of eps between the two: 0.01
(110) eps=0.016: 0.0594; eps=0.004: 0.0275 (half-difference 0.0001)
   exponent of eps between the two: 0.56
(111) eps=0.016: 0.0311; eps=0.004: 0.0081 (half-difference 0.0012)
   exponent of eps between the two: 0.97
Speed ratio (100)/(111) at eps=0.004: 15.22
Speed ratio (100)/(110) at eps=0.004: 4.48
Control ratio (100)/(111), one bond enough: 1.03
Ge example (rough inputs, short-run speeds, no reverse steps)
temperature 620 K; kT 0.0534 eV; a 0.566 nm
layer 100 nm; (100) speed 0.1 nm/s; activation energy 2.1 eV
site rate k: 1.43 per s
speeds: (110) 0.0223 nm/s; (111) 0.0066 nm/s
regrowth times: (100) 1000 s; (110) 4482 s; (111) 15225 s
Neglected effects
reverse/forward rate for 0.1 eV gain per atom: 0.154
twin share of (111) nuclei if equally likely: 0.50
1 degree miscut: bilayer 0.327 nm, step distance 18.7 nm
   loose upper bound on layers from steps, at one row per 1/k, relative to model (111) rate: 1.32
speed factor for a 10 K higher temperature: 1.87
if eps is a Boltzmann factor: energy 0.295 eV
   eps would be 0.0086 at 720 K, a factor 2.15 higher
all good
```
